**Recombination heating of diamond by atomic hydrogen**

The program evaluates `q = gamma (n vbar/4)(D0/2)`, where `n` is the density of hydrogen atoms at the surface, `vbar` their mean speed, `gamma` the loss probability per impact and `D0` the dissociation energy of H2. For 1e15 cm^-3, 1200 K and `gamma = 0.1` it prints 4.49 W/cm^2. It asserts that the arrival rate and the mean energy 2kT of arriving atoms agree with integrals over the Maxwell distribution. Random impacts on a surface site reproduce the loss probability and the energy `D0/2` per lost atom for two different C–H bond energies. `D0` comes from coupled cluster calculations, with one point compared with full configuration interaction in the same basis. A kinetic equation with collisions tests the depletion factor and the law for diffusive supply. The output shows that the heating falls to 0.269 W/cm^2 if the stated density lies 5 mm from the surface, for gas at a uniform 1200 K, an unchanged loss probability and a rough diffusion coefficient of 400 cm^2/s.

## Numerical check

```python
"""
Result under test: heating of diamond by recombination of atomic hydrogen,
    q = gamma * (n * vbar / 4) * (D0 / 2),   vbar = sqrt(8 k T / (pi m)),
about 4.5 W/cm^2 for n = 1e15 cm^-3 at the surface, T = 1200 K, gamma = 0.1.
n: density of H atoms; m: mass of H; gamma: loss probability per impact;
D0: dissociation energy of H2 from its lowest level (computed here).
Also sized: thermal energy, depletion at the wall, supply by diffusion,
energy carried off by H2, and the comparison with thermal radiation.
"""
import random
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, dblquad
from scipy.interpolate import BarycentricInterpolator
from scipy.optimize import minimize_scalar
from pyscf import gto, scf, cc, fci

# ---------- inputs (SI unless the name says otherwise) ----------
temperature = 1200.0
density = 1e21
gamma = 0.1
pressure_torr = 30.0
diffusion = 400e-4          # rough, H in H2
layer = 5e-3                # rough boundary layer
bond_CH = 4.1               # eV, rough surface C-H bond
p_add = 0.6                 # rough addition probability at an open site
kB, eV = const.k, const.e
mass = const.m_p + const.m_e
kT_eV = kB * temperature / eV
hartree = const.physical_constants["Hartree energy in eV"][0]

# ---------- impingement: formula against the velocity integral ----------
vbar = np.sqrt(8 * kB * temperature / (np.pi * mass))
flux = density * vbar / 4
v_thermal = np.sqrt(kB * temperature / mass)


def crossing(c, s):
    """Flux integrand; s is speed / v_thermal, c is cos(theta)."""
    return 2 * np.pi * s**3 * c * np.exp(-s * s / 2) / (2 * np.pi)**1.5


flux_int = dblquad(crossing, 0, 12, 0, 1)[0]
energy_int = dblquad(lambda c, s: s * s / 2 * crossing(c, s), 0, 12, 0, 1)[0]
flux_quadrature = density * v_thermal * flux_int
assert abs(flux_quadrature / flux - 1) < 1e-6
assert abs(energy_int / flux_int - 2) < 1e-6


# ---------- H2 binding energy ----------
def h2_energy(distance, basis, check_fci=False):
    mol = gto.M(atom=[["H", (0, 0, 0)], ["H", (0, 0, distance)]],
                unit="Bohr", basis=basis, verbose=0)
    mf = scf.RHF(mol).run(conv_tol=1e-10)
    solver = cc.CCSD(mf)
    solver.conv_tol = 1e-8
    solver.max_cycle = 100
    solver.kernel()
    assert mf.converged and solver.converged
    if check_fci:
        full = fci.FCI(mf).kernel()[0]
        assert abs(full - solver.e_tot) < 1e-6
    return solver.e_tot


def h_energy(basis):
    mol = gto.M(atom="H 0 0 0", spin=1, basis=basis, verbose=0)
    return scf.UHF(mol).run(conv_tol=1e-10).e_tot


r_low, r_high, n_nodes = 0.6, 3.6, 14
angles = np.pi * (np.arange(n_nodes) + 0.5) / n_nodes
nodes = (r_low + r_high) / 2 + (r_high - r_low) / 2 * np.cos(angles)
energies = np.array([h2_energy(r, "cc-pvtz") for r in nodes])
interpolant = BarycentricInterpolator(nodes, nodes * energies)


def curve(r):
    return interpolant(r) / r


# A distance that is not a node tests the interpolation.
assert abs(float(curve(1.45)) - h2_energy(1.45, "cc-pvtz", True)) < 5e-5
best = minimize_scalar(lambda r: float(curve(r)), bounds=(1.1, 1.8),
                       method="bounded", options={"xatol": 1e-7})
r_min, e_min = best.x, best.fun
De_tz = (2 * h_energy("cc-pvtz") - e_min) * hartree
De_qz = (2 * h_energy("cc-pvqz") - h2_energy(r_min, "cc-pvqz")) * hartree

# Rovibrational levels on a sinc grid: matrices in hartree, levels in eV.
mu = mass / const.m_e / 2
grid = np.linspace(r_low, r_high, 101)
step = grid[1] - grid[0]
diff = np.subtract.outer(np.arange(101), np.arange(101))
safe = np.where(diff == 0, 1, diff)
kinetic = np.where(diff == 0, np.pi**2 / 3, 2.0 * (-1.0)**diff / safe**2)
kinetic = kinetic / (2 * mu * step**2)
potential = curve(grid) - e_min
levels = [np.linalg.eigvalsh(kinetic + np.diag(
    potential + J * (J + 1) / (2 * mu * grid**2))) * hartree
    for J in range(19)]
zero_point = levels[0][0]
d = 0.02
curvature = float(curve(r_min + d) + curve(r_min - d) - 2 * e_min) / d**2
harmonic_zero = 0.5 * np.sqrt(curvature / mu) * hartree
assert abs(zero_point / harmonic_zero - 1) < 0.03
D0 = De_qz - zero_point

# Mean internal energy of H2 above its lowest level, with nuclear spin.
Z = U = 0.0
for J, values in enumerate(levels):
    excitation = values - zero_point
    weight = (2 * J + 1) * (3 if J % 2 else 1) * np.exp(-excitation / kT_eV)
    Z += weight.sum()
    U += (weight * excitation).sum()
e_int = U / Z
quantum = levels[0][1] - zero_point
rot_B = (levels[1][0] - zero_point) / 2
e_simple = kT_eV - rot_B / 3 + quantum / np.expm1(quantum / kT_eV)
assert abs(e_int - e_simple) < 0.005

# ---------- surface cycle: random impacts on one site ----------
p_abs = 1 / (2 / gamma - 1 / p_add)
coverage = p_add / (p_abs + p_add)


def simulate(bond, impacts, seed):
    rng = random.Random(seed)
    bonded, lost, heat, time_bonded = True, 0, 0.0, 0
    for _ in range(impacts):
        time_bonded += bonded
        if rng.random() < (p_abs if bonded else p_add):
            heat += D0 - bond if bonded else bond
            bonded = not bonded
            lost += 1
    return lost / impacts, heat / impacts, time_bonded / impacts


impacts = 1000000
for bond, seed in ((bond_CH, 1), (3.0, 2)):
    gamma_sim, heat_sim, coverage_sim = simulate(bond, impacts, seed)
    # Tolerances cover the statistical scatter of about 50000 cycles.
    assert abs(gamma_sim / gamma - 1) < 0.025
    assert abs(coverage_sim - coverage) < 0.005
    assert abs(heat_sim / gamma_sim / (D0 / 2) - 1) < 1e-3

# ---------- main result, W/m^2 ----------
q = gamma * flux * D0 / 2 * eV
assert abs(flux_quadrature * heat_sim * eV / q - 1) < 0.025
assert abs(q / 1e4 - 4.5) < 0.1


# ---------- kinetic equation with collisions in a slab ----------
def kinetic_slab(loss, thickness, cells):
    """v df/dx = n M - f in units v_thermal = collision rate = 1, so D = 1.
    Unknowns: density in each cell, far source (= 1), wall emission."""
    s, ws = np.polynomial.legendre.leggauss(48)
    s, ws = (s + 1) / 2, ws / 2
    speed = 8 * s**2
    wM = ws * 16 * s * np.exp(-speed**2 / 2) / np.sqrt(2 * np.pi)
    assert abs(wM.sum() - 0.5) < 1e-8
    a = (thickness / cells / speed)[:, None]
    decay = np.exp(-a)
    far, wall = cells, cells + 1
    unit = np.eye(cells + 2)
    K = np.zeros((cells + 2, cells + 2))

    def sweep(g, order):
        for i in order:
            new = g * decay + (1 - decay) * unit[i]
            K[i] += wM @ (unit[i] + (g - new) / a)
            g = new
        return g

    arriving = sweep(np.tile(unit[far], (48, 1)), range(cells - 1, -1, -1))
    flux_row = (wM * speed) @ arriving
    full_flux = (wM * speed).sum()
    K[wall] = (1 - loss) * flux_row / full_flux
    sweep(np.tile(unit[wall], (48, 1)), range(cells))
    x = np.linalg.solve(np.eye(cells + 2) - K, unit[far])
    flux_in = flux_row @ x
    n_wall = wM @ arriving @ x + x[wall] / 2
    return loss * flux_in, flux_in / (n_wall * full_flux), full_flux


slab = 20.0
net, arrival_kinetic, source_flux = kinetic_slab(gamma, slab, 200)
arrival_simple = 1 / (1 - gamma / 2)
vbar_scaled = np.sqrt(8 / np.pi)
net_formula = source_flux / (1 / gamma + vbar_scaled * slab / 4)
# The formula leaves out the non-Maxwellian layer at each boundary.
assert abs(net / net_formula - 1) < 0.02
assert abs(arrival_kinetic - arrival_simple) < 0.02

# ---------- sizes of the neglected effects ----------
thermal_extra = kT_eV - e_int / 2
supply_ratio = 1 + gamma * vbar * layer / (4 * diffusion)
retained_min = bond_CH / D0
total_density = pressure_torr * const.torr / (kB * temperature)
free_path = diffusion / v_thermal
assert free_path < 0.01 * layer
radiation = const.sigma * temperature**4
planck = quad(lambda y: y**3 / np.expm1(y), 1e-9, 60)[0]
planck *= 2 * np.pi * (kB * temperature)**4 / (const.h**3 * const.c**2)
assert abs(planck / radiation - 1) < 1e-5
T_without = ((radiation - q) / const.sigma)**0.25


def show(label, value, unit="", form=".3f"):
    print(f"{label}: {value:{form}} {unit}".rstrip())


show("Gas and surface temperature", temperature, "K", ".0f")
show("H density at surface", density / 1e6, "cm^-3", ".2e")
show("Loss probability", gamma, "", ".2f")
show("Pressure", pressure_torr, "Torr", ".0f")
show("Total gas density", total_density / 1e6, "cm^-3", ".3e")
show("H fraction of gas at surface", 100 * density / total_density, "%", ".2f")
show("Thermal energy kT", kT_eV, "eV", ".4f")
show("Mass of H atom", mass, "kg", ".4e")
show("Mean speed of H", vbar, "m/s", ".0f")
show("Impinging flux", flux / 1e4, "cm^-2 s^-1", ".3e")
show("Flux of lost atoms", gamma * flux / 1e4, "cm^-2 s^-1", ".3e")
show("Mean energy of crossing atom / kT", energy_int / flux_int, "", ".4f")
show("H2 bond length, CCSD/cc-pVTZ", r_min, "bohr", ".4f")
show("H2 well depth, CCSD/cc-pVTZ", De_tz, "eV")
show("H2 well depth, CCSD/cc-pVQZ", De_qz, "eV")
show("H2 zero-point energy, CCSD/cc-pVTZ", zero_point, "eV")
show("H2 dissociation energy D0", D0, "eV")
show("Energy per lost atom D0/2", D0 / 2, "eV")
show("MAIN RESULT heating q", q / 1e4, "W/cm^2", ".2f")
show("MAIN RESULT heating q", q / 1e3, "kW/m^2", ".1f")
show("Addition probability", p_add, "", ".2f")
show("Abstraction probability", p_abs, "", ".4f")
show("Bonded fraction of sites", coverage, "", ".4f")
show("Simulated bonded fraction", coverage_sim, "", ".4f")
show("Simulated loss probability", gamma_sim, "", ".4f")
show("Simulated heat per lost atom", heat_sim / gamma_sim, "eV", ".4f")
show("Mean internal energy of H2", e_int, "eV", ".4f")
show("Thermal extra per lost atom, Maxwellian arrivals", thermal_extra, "eV", ".4f")
show("Thermal change of q, Maxwellian arrivals", 100 * thermal_extra / (D0 / 2), "%", ".1f")
show("Arrival factor, half-Maxwellians", arrival_simple, "", ".4f")
show("Arrival factor, kinetic equation", arrival_kinetic, "", ".4f")
show("Slab flux, kinetic / formula", net / net_formula, "", ".4f")
show("Diffusion coefficient", diffusion * 1e4, "cm^2/s", ".0f")
show("Layer thickness", layer * 1e3, "mm", ".1f")
show("Collision length D/v_thermal", free_path * 1e6, "um", ".1f")
show("Density ratio far / surface", supply_ratio, "", ".1f")
show("Far density needed", density * supply_ratio / 1e6, "cm^-3", ".2e")
show("q if 1e15 cm^-3 is the far density", q / supply_ratio / 1e4, "W/cm^2")
show("Surface C-H bond energy", bond_CH, "eV", ".1f")
show("Lowest retained fraction", retained_min, "", ".3f")
show("q at lowest retained fraction", retained_min * q / 1e4, "W/cm^2", ".2f")
show("Black-body radiation", radiation / 1e4, "W/cm^2", ".2f")
show("q / black-body radiation", q / radiation, "", ".3f")
show("Face temperature without q", T_without, "K", ".0f")
show("Temperature drop without q", temperature - T_without, "K", ".0f")
print("success")
```

It prints:

```
Gas and surface temperature: 1200 K
H density at surface: 1.00e+15 cm^-3
Loss probability: 0.10
Pressure: 30 Torr
Total gas density: 2.414e+17 cm^-3
H fraction of gas at surface: 0.41 %
Thermal energy kT: 0.1034 eV
Mass of H atom: 1.6735e-27 kg
Mean speed of H: 5021 m/s
Impinging flux: 1.255e+20 cm^-2 s^-1
Flux of lost atoms: 1.255e+19 cm^-2 s^-1
Mean energy of crossing atom / kT: 2.0000
H2 bond length, CCSD/cc-pVTZ: 1.4034 bohr
H2 well depth, CCSD/cc-pVTZ: 4.700 eV
H2 well depth, CCSD/cc-pVQZ: 4.732 eV
H2 zero-point energy, CCSD/cc-pVTZ: 0.271 eV
H2 dissociation energy D0: 4.462 eV
Energy per lost atom D0/2: 2.231 eV
MAIN RESULT heating q: 4.49 W/cm^2
MAIN RESULT heating q: 44.9 kW/m^2
Addition probability: 0.60
Abstraction probability: 0.0545
Bonded fraction of sites: 0.9167
Simulated bonded fraction: 0.9172
Simulated loss probability: 0.0995
Simulated heat per lost atom: 2.2308 eV
Mean internal energy of H2: 0.1070 eV
Thermal extra per lost atom, Maxwellian arrivals: 0.0499 eV
Thermal change of q, Maxwellian arrivals: 2.2 %
Arrival factor, half-Maxwellians: 1.0526
Arrival factor, kinetic equation: 1.0638
Slab flux, kinetic / formula: 0.9923
Diffusion coefficient: 400 cm^2/s
Layer thickness: 5.0 mm
Collision length D/v_thermal: 12.7 um
Density ratio far / surface: 16.7
Far density needed: 1.67e+16 cm^-3
q if 1e15 cm^-3 is the far density: 0.269 W/cm^2
Surface C-H bond energy: 4.1 eV
Lowest retained fraction: 0.919
q at lowest retained fraction: 4.12 W/cm^2
Black-body radiation: 11.76 W/cm^2
q / black-body radiation: 0.382
Face temperature without q: 1064 K
Temperature drop without q: 136 K
success
```
